# Aligning a localized defect level with hybrid band edges: a numerical check

```python
# Result under test: a localized defect level, measured from the electrostatic
# potential of bulk-like host material, can be placed between hybrid band edges:
#   D_v = e_d(SL) - e_v(H),   D_c = e_c(H) - e_d(SL),   e = E - V_reference.
# The error is the level's own shift delta = e_d(H) - e_d(SL), which equals the
# integral over lam from 0 to 1 of <psi_lam|X|psi_lam>, H_lam = H_SL + lam*X.
# SL: semilocal model; H: hybrid model; X: nonlocal difference operator.
# Host: chain of sites A and B; d: defect orbital beside the A site of cell 0.
# All energies are in hartree and all lengths in bohr unless labelled otherwise.
import numpy as np
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]

CELL = 10.0                       # host lattice constant
SITE_A, SITE_B, HOP = -0.010, 0.010, 0.030
X_A, X_B, X_HOP = -0.008, 0.004, 0.003
LEVEL_D, COUPLING = 0.009, 0.008
SHEET, CORE_WIDTH, CLOUD_WIDTH = 0.0005, 2.0, 6.0
ZERO_SL, ZERO_H = 0.150, 0.130    # mean electrostatic energy in each output
N_SMALL, N_LARGE = 24, 200        # cells in the supercells
POINTS_PER_BOHR = 2


def host_parameters(lam):
    return SITE_A + lam * X_A, SITE_B + lam * X_B, HOP + lam * X_HOP


def band_edges(lam, zero):
    """Band edges from diagonalization of the Bloch Hamiltonian."""
    a_energy, b_energy, hop = host_parameters(lam)
    lower, upper = [], []
    for k in np.linspace(0.0, 2.0 * np.pi, 401):
        off = -hop * (1.0 + np.exp(-1j * k))
        matrix = np.array([[a_energy + zero, off],
                           [np.conj(off), b_energy + zero]])
        energies = np.linalg.eigvalsh(matrix)
        lower.append(energies[0])
        upper.append(energies[1])
    return max(lower), min(upper)


def defect_potential(n_cells):
    """Periodic electron potential energy, cell average set to zero."""
    length = n_cells * CELL
    n_grid = int(round(length * POINTS_PER_BOHR))
    x = np.arange(n_grid) / POINTS_PER_BOHR
    x = np.where(x >= length / 2, x - length, x)

    def gaussian(width):
        return np.exp(-x**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))

    density = SHEET * (gaussian(CORE_WIDTH) - gaussian(CLOUD_WIDTH))
    g = 2 * np.pi * np.fft.fftfreq(n_grid, d=1.0 / POINTS_PER_BOHR)
    density_g = np.fft.fft(density)
    potential_g = np.zeros(n_grid, dtype=complex)
    potential_g[1:] = -4 * np.pi * density_g[1:] / g[1:]**2
    return np.fft.ifft(potential_g).real


def host_ring(n_cells, lam):
    a_energy, b_energy, hop = host_parameters(lam)
    matrix = np.zeros((2 * n_cells, 2 * n_cells))
    for cell in range(n_cells):
        a, b = 2 * cell, 2 * cell + 1
        next_a = (2 * cell + 2) % (2 * n_cells)
        matrix[a, a], matrix[b, b] = a_energy, b_energy
        matrix[a, b] = matrix[b, a] = -hop
        matrix[b, next_a] = matrix[next_a, b] = -hop
    return matrix


def defect_hamiltonian(n_cells, lam, zero, direct_shift=0.0):
    n_host = 2 * n_cells
    potential = defect_potential(n_cells)
    stride = int(round(CELL / 2 * POINTS_PER_BOHR))
    matrix = np.zeros((n_host + 1, n_host + 1))
    matrix[:n_host, :n_host] = host_ring(n_cells, lam)
    matrix[:n_host, :n_host] += np.diag(potential[::stride])
    matrix[-1, -1] = LEVEL_D + potential[0] + direct_shift
    matrix[-1, 0] = matrix[0, -1] = -COUPLING
    return matrix + zero * np.eye(n_host + 1)


def defect_state(matrix):
    """State with the largest weight on the defect orbital."""
    energies, vectors = np.linalg.eigh(matrix)
    index = np.argmax(vectors[-1]**2)
    return energies[index], vectors[:, index]


# Bulk calculations and their band edges
ev_sl_raw, ec_sl_raw = band_edges(0.0, ZERO_SL)
ev_h_raw, ec_h_raw = band_edges(1.0, ZERO_H)
ev_sl, ec_sl = ev_sl_raw - ZERO_SL, ec_sl_raw - ZERO_SL
ev_h, ec_h = ev_h_raw - ZERO_H, ec_h_raw - ZERO_H
assert np.allclose([ev_sl, ec_sl], [SITE_A, SITE_B], atol=1e-10)
assert np.allclose([ev_h, ec_h], [SITE_A + X_A, SITE_B + X_B], atol=1e-10)

# Far potential: Fourier Poisson solution against the second-moment formula
far = {}
for n_cells in (N_SMALL, N_LARGE):
    potential = defect_potential(n_cells)
    far[n_cells] = potential[len(potential) // 2]
    moment = SHEET * (CORE_WIDTH**2 - CLOUD_WIDTH**2)
    predicted = -2 * np.pi * moment / (n_cells * CELL)
    assert abs(far[n_cells] - predicted) < 1e-9

# Semilocal defect level, aligned in two supercells of different size
h_sl = defect_hamiltonian(N_SMALL, 0.0, ZERO_SL)
ed_raw, psi_sl = defect_state(h_sl)
v_far_sl = ZERO_SL + far[N_SMALL]
ed_sl = ed_raw - v_far_sl
ed_raw_large, _ = defect_state(defect_hamiltonian(N_LARGE, 0.0, ZERO_SL))
ed_sl_large = ed_raw_large - ZERO_SL - far[N_LARGE]
assert abs(ed_sl - ed_sl_large) < 5e-6
assert abs(ed_raw - ed_raw_large) > 20 * abs(ed_sl - ed_sl_large)

# Aligned prediction and direct hybrid supercell calculation
dist_v, dist_c = ed_sl - ev_h, ec_h - ed_sl
ed_h_raw, psi_h = defect_state(defect_hamiltonian(N_SMALL, 1.0, ZERO_H))
ed_h = ed_h_raw - ZERO_H - far[N_SMALL]
direct_v, direct_c = ed_h - ev_h, ec_h - ed_h
delta = ed_h - ed_sl
assert ev_sl < ed_sl < ec_sl and ev_h < ed_h < ec_h
pinned_error = (ed_sl - ev_sl) - direct_v
assert abs(delta) < 0.1 * abs(pinned_error)

# Level shift from the coupling-constant integral
x_operator = (defect_hamiltonian(N_SMALL, 1.0, 0.0)
              - defect_hamiltonian(N_SMALL, 0.0, 0.0))
nodes, weights = np.polynomial.legendre.leggauss(8)
delta_integral = 0.0
for node, weight in zip(nodes, weights):
    _, psi = defect_state(h_sl + 0.5 * (node + 1) * x_operator)
    delta_integral += 0.5 * weight * (psi @ x_operator @ psi)
assert abs(delta_integral - delta) < 1e-7
delta_first = psi_sl @ x_operator @ psi_sl

# Response to a direct shift of the defect orbital
step = 1e-5
plus, _ = defect_state(defect_hamiltonian(N_SMALL, 1.0, ZERO_H, step))
minus, _ = defect_state(defect_hamiltonian(N_SMALL, 1.0, ZERO_H, -step))
response = (plus - minus) / (2 * step)
assert abs(response - psi_h[-1]**2) < 1e-5

# Counterexample: shallow level of a weak attraction on one host B site
ATTRACTION = 0.010
shallow = []
for lam, lower, upper in ((0.0, ev_sl, ec_sl), (1.0, ev_h, ec_h)):
    matrix = host_ring(N_LARGE, lam)
    matrix[1, 1] -= ATTRACTION
    energies = np.linalg.eigvalsh(matrix)
    in_gap = energies[(energies > lower + 1e-5) & (energies < upper - 1e-5)]
    assert len(in_gap) == 1
    shallow.append(in_gap[0])
shallow_shift = shallow[1] - shallow[0]
edge_shift_c = ec_h - ec_sl
assert 0.8 < shallow_shift / edge_shift_c < 1.1


def show(label, value, unit="hartree", digits=6):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Host lattice constant", CELL, "bohr", 1)
print(f"Host site energies A, B: {SITE_A:.3f}, {SITE_B:.3f} hartree")
show("Host hopping magnitude", HOP, digits=3)
print(f"X on A, B, hopping size: {X_A:.3f}, {X_B:.3f}, {X_HOP:.3f} hartree")
show("Bare defect orbital energy", LEVEL_D, digits=3)
show("Defect-host coupling magnitude", COUPLING, digits=3)
show("Sheet charge of core", SHEET, "e/bohr^2", 4)
print(f"Core, cloud widths: {CORE_WIDTH:.1f}, {CLOUD_WIDTH:.1f} bohr")
print(f"Cells in small, large supercell: {N_SMALL}, {N_LARGE}")
show("Semilocal bulk mean potential", ZERO_SL)
show("Hybrid bulk mean potential", ZERO_H)
show("Semilocal raw valence edge", ev_sl_raw)
show("Semilocal raw conduction edge", ec_sl_raw)
show("Hybrid raw valence edge", ev_h_raw)
show("Hybrid raw conduction edge", ec_h_raw)
show("Semilocal raw defect level, small cell", ed_raw)
show("Semilocal raw defect level, large cell", ed_raw_large)
show("Far-region offset, small cell", far[N_SMALL])
show("Far-region offset, large cell", far[N_LARGE])
show("Far-region reference, small cell", v_far_sl)
show("Aligned semilocal level, small cell", ed_sl)
show("Aligned semilocal level, large cell", ed_sl_large)
print(f"Aligned semilocal edges v, c: {ev_sl:.6f}, {ec_sl:.6f} hartree")
print(f"Aligned hybrid edges v, c: {ev_h:.6f}, {ec_h:.6f} hartree")
show("Valence edge shift", ev_h - ev_sl)
show("Conduction edge shift", edge_shift_c)
show("Semilocal gap", ec_sl - ev_sl)
show("Hybrid gap", ec_h - ev_h)
show("Semilocal distance to valence edge", ed_sl - ev_sl)
show("Semilocal distance to conduction edge", ec_sl - ed_sl)
show("Aligned distance to hybrid valence edge", dist_v)
show("Aligned distance to hybrid conduction edge", dist_c)
show("Same, valence edge", dist_v * EV, "eV", 3)
show("Same, conduction edge", dist_c * EV, "eV", 3)
show("Direct hybrid level", ed_h)
show("Direct hybrid distance to valence edge", direct_v)
show("Direct hybrid distance to conduction edge", direct_c)
show("Direct, valence edge", direct_v * EV, "eV", 3)
show("Direct, conduction edge", direct_c * EV, "eV", 3)
show("Defect level own shift delta", delta)
show("Delta from coupling integral", delta_integral)
show("Delta to first order in X", delta_first)
show("Defect orbital weight, semilocal", psi_sl[-1]**2, "(no unit)", 4)
show("Defect orbital weight, hybrid", psi_h[-1]**2, "(no unit)", 4)
show("Response to direct orbital shift", response, "(no unit)", 4)
show("Wrong: raw level minus raw hybrid valence edge", ed_raw - ev_h_raw)
show("Error if semilocal valence distance is kept", pinned_error)
show("Shallow case: site attraction", ATTRACTION, digits=3)
show("Shallow level, semilocal", shallow[0])
show("Shallow level, hybrid", shallow[1])
show("Shallow level shift", shallow_shift)
show("Shallow shift / conduction edge shift",
     shallow_shift / edge_shift_c, "(no unit)", 3)
print("all tests passed")
```

Running it gives:

```
Host lattice constant: 10.0 bohr
Host site energies A, B: -0.010, 0.010 hartree
Host hopping magnitude: 0.030 hartree
X on A, B, hopping size: -0.008, 0.004, 0.003 hartree
Bare defect orbital energy: 0.009 hartree
Defect-host coupling magnitude: 0.008 hartree
Sheet charge of core: 0.0005 e/bohr^2
Core, cloud widths: 2.0, 6.0 bohr
Cells in small, large supercell: 24, 200
Semilocal bulk mean potential: 0.150000 hartree
Hybrid bulk mean potential: 0.130000 hartree
Semilocal raw valence edge: 0.140000 hartree
Semilocal raw conduction edge: 0.160000 hartree
Hybrid raw valence edge: 0.112000 hartree
Hybrid raw conduction edge: 0.144000 hartree
Semilocal raw defect level, small cell: 0.150220 hartree
Semilocal raw defect level, large cell: 0.149851 hartree
Far-region offset, small cell: 0.000419 hartree
Far-region offset, large cell: 0.000050 hartree
Far-region reference, small cell: 0.150419 hartree
Aligned semilocal level, small cell: -0.000199 hartree
Aligned semilocal level, large cell: -0.000199 hartree
Aligned semilocal edges v, c: -0.010000, 0.010000 hartree
Aligned hybrid edges v, c: -0.018000, 0.014000 hartree
Valence edge shift: -0.008000 hartree
Conduction edge shift: 0.004000 hartree
Semilocal gap: 0.020000 hartree
Hybrid gap: 0.032000 hartree
Semilocal distance to valence edge: 0.009801 hartree
Semilocal distance to conduction edge: 0.010199 hartree
Aligned distance to hybrid valence edge: 0.017801 hartree
Aligned distance to hybrid conduction edge: 0.014199 hartree
Same, valence edge: 0.484 eV
Same, conduction edge: 0.386 eV
Direct hybrid level: -0.000342 hartree
Direct hybrid distance to valence edge: 0.017658 hartree
Direct hybrid distance to conduction edge: 0.014342 hartree
Direct, valence edge: 0.481 eV
Direct, conduction edge: 0.390 eV
Defect level own shift delta: -0.000143 hartree
Delta from coupling integral: -0.000143 hartree
Delta to first order in X: -0.000209 hartree
Defect orbital weight, semilocal: 0.9264 (no unit)
Defect orbital weight, hybrid: 0.9595 (no unit)
Response to direct orbital shift: 0.9595 (no unit)
Wrong: raw level minus raw hybrid valence edge: 0.038220 hartree
Error if semilocal valence distance is kept: -0.007857 hartree
Shallow case: site attraction: 0.010 hartree
Shallow level, semilocal: 0.009461 hartree
Shallow level, hybrid: 0.013285 hartree
Shallow level shift: 0.003824 hartree
Shallow shift / conduction edge shift: 0.956 (no unit)
all tests passed
```
